Dear colleague,

Let $A=\int_0^\infty \alpha^2F(\Omega)\,d\Omega$ be the area under an electron–phonon spectrum. In isotropic Eliashberg theory a fixed $A$ caps the transition temperature,

$$k_BT_c\le c(\mu^*)\,A ,$$

and the cap is reached when the whole area sits in one line, placed at the maximum of its own functional derivative $\delta T_c/\delta\alpha^2F(\Omega)$. For $\mu^*=0$ the constant is $c(0)$ = 0.231. The line then lies at 1.75 $A$, which means $\lambda$ = 1.14. I derive this twice: first by moving spectral weight along the functional derivative, then by comparing growth rates.

## Conventions and the common starting point

Frequencies are written as energies, so $\hbar=1$ and $A$ is an energy, while $\alpha^2F\ge 0$ is dimensionless. The Matsubara frequencies are $\omega_n=(2n+1)\pi k_BT$, and

$$\lambda(l)=2\int_0^\infty \frac{\Omega\,\alpha^2F(\Omega)}{\Omega^2+(2\pi k_BT\,l)^2}\,d\Omega,\qquad \lambda\equiv\lambda(0).$$

At $T_c$ the gap is infinitesimal, and the linearised equations are

$$\omega_nZ_n=\omega_n+\pi k_BT\sum_m\lambda(n-m)\,\mathrm{sgn}\,\omega_m,$$

$$Z_n\Delta_n=\pi k_BT\sum_m\left[\lambda(n-m)-\mu^*\right]\frac{\Delta_m}{|\omega_m|}.$$

The gap is even in frequency. The gap equation is restricted to the $N$ lowest positive frequencies and their negative partners, and $\mu^*$ is defined at this cutoff. The sum for $Z_n$ is not restricted. For $\mu^*=0$ I let $N$ grow at the end.

For $n\ge0$ the terms in the first sum cancel in pairs, except for $|l|\le n$:

$$(2n+1)Z_n=2n+1+\lambda(0)+2\sum_{l=1}^{n}\lambda(l).$$

Put $y_n=\Delta_n/(2n+1)$ and fold the negative frequencies onto the positive ones:

$$(2n+1)Z_n\,y_n=\sum_{m=0}^{N-1}\left[\lambda(n-m)+\lambda(n+m+1)-2\mu^*\right]y_m .$$

Now measure phonon energies by $x=\Omega/(2\pi k_BT)$, and let $p(x)$ be the spectrum normalised to unit area. One unit of area at $x$ contributes through

$$a_l(x)=\frac{2x}{x^2+l^2},\qquad \lambda(l)=\frac{A}{2\pi k_BT}\int p(x)\,a_l(x)\,dx .$$

Define the vector $w_n=1/\sqrt{2n+1}$ and the symmetric matrix

$$H_{nm}(x)=w_nw_m\left[a_{n-m}+a_{n+m+1}-\delta_{nm}\left(a_0+2\sum_{l=1}^{n}a_l\right)\right].$$

With $z_n=\sqrt{2n+1}\,y_n$ the gap equation is

$$\left(1+2\mu^*ww^T\right)z=\frac{A}{2\pi k_BT}\int p(x)H(x)\,dx\;z .$$

For $\mu^*\ge0$ the matrix on the left is positive, with the inverse square root

$$L=1-\gamma\,ww^T,\qquad \gamma=\frac{1}{s}\left(1-\frac{1}{\sqrt{1+2\mu^*s}}\right),\qquad s=w^Tw .$$

Setting $z=L\zeta$ and $M(x)=LH(x)L$ gives

$$\frac{2\pi k_BT}{A}\,\zeta=M[p]\,\zeta,\qquad M[p]=\int p(x)M(x)\,dx. \tag{1}$$

The temperature in units of $A$ is thus an eigenvalue of an average of one-line matrices. Let $\kappa[p]$ be the largest eigenvalue of $M[p]$ and $\kappa(x)$ that of $M(x)$.

The entries of $M(x)$ are continuous. After the two $a_0$ terms on the diagonal cancel, they vanish as $x\to0$ and as $x\to\infty$. Since $H_{00}>0$, $H(x)$ has a positive eigenvalue, and by Sylvester's law of inertia so does $M(x)$. Hence $\kappa(x)$ is positive and tends to zero at both ends, and it reaches a maximum $\kappa^*$ at some $x^*$.

## The one-frequency estimate

Take $\mu^*=0$ and $N=1$. The term $\lambda(0)$ appears on both sides and drops out, which leaves $\lambda(1)=1$:

$$1=2\int_0^\infty\frac{\Omega\,\alpha^2F(\Omega)}{\Omega^2+(2\pi k_BT)^2}\,d\Omega\le\frac{A}{2\pi k_BT}.$$

The inequality follows from $(\Omega-2\pi k_BT)^2\ge0$. Therefore

$$k_BT_c\le\frac{A}{2\pi},$$

with equality when all the weight lies at $\Omega=2\pi k_BT_c=A$. The coupling $\lambda$ of this line is 2.

The coefficient $1/(2\pi)$ = 0.159 belongs to this truncation. For $\mu^*=0$, the $N$-frequency matrix is a principal block of the $(N+1)$-frequency matrix. By Cauchy interlacing, $\kappa^*$ cannot fall when $N$ grows, so the one-frequency coefficient is a lower bound on $c(0)$.

There is also a ceiling on $\kappa^*$. The off-diagonal entries of $H$ are positive, so the Collatz–Wielandt bound with the positive trial vector $\sqrt{2n+1}$ gives

$$\kappa(x)\le\max_n\frac{2\sum_{l>n}a_l(x)}{2n+1}\le\int_0^\infty\frac{4x\,dy}{x^2+y^2}=\int_0^\infty\frac{4\,du}{1+u^2} .$$

The last integral is finite and independent of $x$ and $N$. A sequence that does not fall and does not exceed it has a limit. This limit, divided by $2\pi$, defines $c(0)$.

## Route 1: follow the functional derivative

**Response of $T_c$.** Let $\rho(T)$ be the largest eigenvalue of $(A/2\pi k_BT)\,M[p]$, where $p$ depends on $T$ because $x$ does. Then $T_c$ is the highest temperature with $\rho=1$. Let this eigenvalue be simple, with normalised eigenvector $\zeta$, and let $\rho$ cross 1 with nonzero slope. Every entry of $M(x)$ is bounded, so $\rho\to0$ at high temperature and the slope at $T_c$ is negative.

Add a small piece $\delta\alpha^2F$. First-order perturbation theory at fixed $T$ gives

$$\delta\rho=\frac{1}{2\pi k_BT}\int\delta\alpha^2F(\Omega)\;g\!\left(\frac{\Omega}{2\pi k_BT}\right)d\Omega,\qquad g(x)=\zeta^TM(x)\zeta .$$

The temperature must then shift to restore $\rho=1$:

$$\frac{\delta T_c}{\delta\alpha^2F(\Omega)}=\frac{g(\Omega/2\pi k_BT_c)}{2\pi k_BT_c\,|\partial\rho/\partial T|_{T_c}} .$$

The prefactor is positive and independent of $\Omega$. The functional derivative and $g$ have their maxima at the same place.

**Move the weight.** Project equation (1) on $\zeta$. For any spectrum,

$$\frac{2\pi k_BT_c}{A}=\int p(x)g(x)\,dx\le g(x_1)\le\kappa(x_1)\le\kappa^* ,$$

where $x_1$ is the position of the maximum of $g$. The first inequality replaces an average by a maximum. The second is the Rayleigh principle: $\zeta$ is a trial vector for $M(x_1)$. The third is the definition of $\kappa^*$. Hence

$$k_BT_c\le c(\mu^*)A,\qquad c(\mu^*)=\frac{\kappa^*}{2\pi}. \tag{2}$$

**The bound is reached.** Put all the area into a line at $\Omega^*=2\pi k_BT\,x^*$ with $2\pi k_BT=\kappa^*A$. Equation (1) is satisfied, so the line has

$$k_BT_c=c(\mu^*)A,\qquad \Omega^*=x^*\kappa^*A,\qquad \lambda^*=\frac{2}{x^*\kappa^*} .$$

Let $g^*$ be the function $g$ of this line. Then $g^*(x)\le\kappa(x)\le\kappa^*=g^*(x^*)$ for every $x$. The line therefore sits at a maximum of its own functional derivative.

The height of that maximum follows too. For a single line, $\rho(T)=(A/2\pi k_BT)\,\kappa(\Omega/2\pi k_BT)$. Since $\kappa'(x^*)=0$, its slope at $T_c$ is $-1/T_c$, and

$$\frac{\delta(k_BT_c)}{\delta\alpha^2F(\Omega)}=\frac{g^*(\Omega/2\pi k_BT_c)}{2\pi}\le c(\mu^*) .$$

Extra area placed on the line raises $k_BT_c$ at the rate $c$, in agreement with $k_BT_c=cA$.

**The number.** The proof is also a recipe. Start with a line at $x_0$, find its eigenvector, and move the line to the maximum of the resulting $g$. Each move obeys

$$\kappa(x_k)=g_k(x_k)\le g_k(x_{k+1})\le\kappa(x_{k+1}),$$

so $\kappa$ cannot fall. I take $\mu^*=0$, $N$ = 12 and the one-frequency optimum $x_0=1$, and search $g$ between $x$ = 0.25 and $x$ = 4. The successive positions are 1.1921, 1.2043, 1.2051 and 1.2051. At the last one,

- $\kappa^*$ = 1.450, so $c(0)$ = 0.2308;
- $\Omega^*/A$ = 1.75;
- $\lambda^*$ = 1.14.

With 16 positive frequencies at the same $x^*$, the coefficient is 0.2309.

## Route 2: compare growth rates

This route uses neither a functional derivative nor a trial vector. Let a vector evolve in a fictitious time $\tau$ according to

$$\frac{d\zeta}{d\tau}=M[p]\,\zeta .$$

For a real symmetric matrix, the norm of $e^{\tau M}$ is its largest eigenvalue. For $\tau>0$,

$$\left\|e^{\tau M[p]}\right\|=e^{\tau\kappa[p]},\qquad \left\|e^{\tau M(x)}\right\|=e^{\tau\kappa(x)} .$$

**Let the lines act in turn.** Suppose first that the spectrum consists of finitely many lines at $x_i$ with weights $p_i\ge0$ and $\sum_ip_i=1$. The Lie–Trotter product formula for finite matrices replaces the simultaneous action of the lines by rapid alternation:

$$e^{\tau\sum_ip_iM(x_i)}=\lim_{r\to\infty}\left(\prod_ie^{\tau p_iM(x_i)/r}\right)^{r}.$$

The norm of a product does not exceed the product of the norms. Hence

$$e^{\tau\kappa[p]}\le\prod_ie^{\tau p_i\kappa(x_i)}\quad\Longrightarrow\quad\kappa[p]\le\sum_ip_i\,\kappa(x_i).$$

For a continuous spectrum, approximate $p$ by finitely many lines. The entries of $M(x)$ are continuous and vanish at both ends, so $M[p]$ is approached as closely as desired. Its largest eigenvalue depends continuously on the entries, and

$$\kappa[p]\le\int p(x)\kappa(x)\,dx\le\kappa^* . \tag{3}$$

By equation (1), $2\pi k_BT_c/A$ is an eigenvalue of $M[p]$ and cannot exceed $\kappa[p]$. This gives the bound (2) again.

**Which spectrum is best.** Equality in the last step of (3) requires all the weight to lie where $\kappa(x)=\kappa^*$. If $\kappa$ has one maximiser, the optimum is a single line there. Any transfer of area away from it leaves $A$ unchanged, and by the bound it cannot raise $T_c$. To first order, the gain from area added at any other frequency cannot then exceed the loss from the same area taken off the line. The functional derivative, where it exists, thus has its maximum at the line itself.

**An example with two lines.** Take $\mu^*=0$, $N$ = 12 and equal areas at $x$ = 0.5 and $x$ = 2. The largest eigenvalue of the averaged matrix is 1.197. The mean of the separate eigenvalues is 1.207, which is larger, as (3) demands.

**Scaling and the number.** Multiply all phonon energies and $A$ by a factor $b$, at fixed $\mu^*$ and $N$. Equation (1) is unchanged if $T$ is multiplied by $b$ as well. For a single line, $k_BT_c/A$ is therefore a function of $\Omega/A$ alone, and $x$ traces it out:

$$\frac{k_BT}{A}=\frac{\kappa(x)}{2\pi},\qquad\frac{\Omega}{A}=x\,\kappa(x),\qquad\lambda=\frac{2}{x\,\kappa(x)} .$$

For $\mu^*=0$ and $N$ = 12 this gives:

| $x$ | $\Omega/A$ | $\lambda$ | $k_BT/A$ |
|---|---|---|---|
| 0.25 | 0.156 | 12.8 | 0.09930 |
| 0.5 | 0.539 | 3.71 | 0.1717 |
| 1 | 1.43 | 1.40 | 0.2278 |
| 1.5 | 2.14 | 0.935 | 0.2270 |
| 2 | 2.67 | 0.749 | 0.2125 |
| 4 | 3.97 | 0.504 | 0.1580 |

To locate the top without an eigenvector, I compute $\kappa$ at $x_t$ = 1.2 and at a distance $h$ = 0.05 on either side. The parabola through the three values has its vertex at

$$x_v=x_t-\frac{h}{2}\,\frac{\kappa(x_t+h)-\kappa(x_t-h)}{\kappa(x_t+h)-2\kappa(x_t)+\kappa(x_t-h)} .$$

The vertex is at 1.206, and $\kappa(x_v)/(2\pi)$ = 0.2308. To the figures shown, this is the coefficient of Route 1.

## Coulomb repulsion and a model film

Repulsion cannot raise the constant. Since $L$ has no eigenvalue above 1, a normalised $\zeta$ obeys

$$\zeta^TLHL\zeta\le\kappa_0\,|L\zeta|^2\le\kappa_0 ,$$

where $\kappa_0>0$ is the largest eigenvalue of $H$. Hence $c(\mu^*)\le c(0)$ at equal $N$. For an assumed $\mu^*$ = 0.1, defined at a cutoff of 12 positive frequencies, the weight-moving recipe gives $c$ = 0.176. The line then lies at 1.27 $A$, with $\lambda$ = 1.58.

Consider a model superconducting nitride film for wiring, with an assumed area $A$ = 8 meV. For $\mu^*=0$:

- the one-frequency estimate has its optimum at 14.8 K, with the line at 8 meV;
- the bound with 12 frequencies is 21.4 K, with the line at 14.0 meV.

These temperatures belong to the model. To apply the bound to a spectrum you have measured, integrate $\alpha^2F$ over energy and multiply the area by $c(\mu^*)/k_B$.

## What each route assumes

Both routes assume the isotropic, linearised Eliashberg equations, an even gap, a nonnegative spectrum of finite area and $\mu^*\ge0$. Both work with $N$ frequencies. For $\mu^*=0$, the bound for the unrestricted equations also requires that their $T_c$ be the limit of the restricted values. For $\mu^*>0$, the cutoff is part of the definition of $\mu^*$. The numerical constant assumes in addition that the peak found is the highest one of $\kappa(x)$. All six tabulated values lie below it, which supports this assumption without proving it.

**Route 1** assumes a simple largest eigenvalue and a nonzero slope of $\rho(T)$ at $T_c$, so that the functional derivative exists. The chain of inequalities itself needs the symmetry of $M$ and the Rayleigh principle. This route yields the shape and height of the functional derivative.

**Route 2** assumes finite symmetric matrices, so that the product formula and the norm identity hold, and continuity in $x$, so that a continuous spectrum can be replaced by lines. It needs neither a simple eigenvalue nor a slope. It yields the stronger statement that $\kappa[p]$ does not exceed the weighted mean of the one-line values.